# Why unmodified BKS silica collapses, and a short-range repair: a numerical check

```python
"""Short-range collapse of BKS silica and its repair.
Pair energy: phi(r) = K/r + A exp(-b r) - C/r^6, which tends to -infinity.
Repair: add D/r^24 with D > Dc = max(r^25 phi'(r)/24) inside the barrier.
K: Coulomb strength; A, b: repulsion; C: dispersion; D: wall strength.
Units: eV, angstrom (A), fs, atomic mass unit. Charges: Si 2.4, O -1.2.
The crystal is ideal cubic cristobalite with 24 atoms in a periodic cell.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, logsumexp

KE = const.e / (4 * np.pi * const.epsilon_0) * 1e10
KB = const.k / const.e
ACC = const.e / (const.atomic_mass * 1e10)
Q_SI, Q_O = 2.4, -1.2
SIO = (KE * Q_SI * Q_O, 18003.7572, 4.87318, 133.5381)
OO = (KE * Q_O * Q_O, 1388.7730, 2.76000, 175.0000)


def phi(r, p, wall=0.0):
    K, A, b, C = p
    return K / r + A * np.exp(-b * r) - C / r**6 + wall / r**24


def slope(r, p, wall=0.0):
    K, A, b, C = p
    return (-K / r**2 - A * b * np.exp(-b * r) + 6 * C / r**7
            - 24 * wall / r**25)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Pair barriers: roots of the slope against direct search of the energy.
r_top = brentq(slope, 1.0, 1.25, args=(SIO,))
r_well = brentq(slope, 1.25, 1.6, args=(SIO,))
r_top_oo = brentq(slope, 1.2, 1.6, args=(OO,))
for params, root, low, high in ((SIO, r_top, 1.0, 1.25),
                                (OO, r_top_oo, 1.2, 1.8)):
    grid = np.linspace(low, high, 200001)
    assert abs(grid[np.argmax(phi(grid, params))] - root) < 2e-5
grid = np.linspace(1.25, 3.0, 200001)
assert abs(grid[np.argmin(phi(grid, SIO))] - r_well) < 2e-5
wide = np.linspace(0.3, 12.0, 100001)
assert np.count_nonzero(np.diff(np.sign(slope(wide, SIO)))) == 2
assert np.count_nonzero(np.diff(np.sign(slope(wide, OO)))) == 1
pair_barrier = phi(r_top, SIO) - phi(r_well, SIO)
r_equal = brentq(lambda r: phi(r, SIO) - phi(r_well, SIO), 1.0, r_top)
for params in (SIO, OO):
    assert abs(phi(0.001, params) * 0.001**6 / params[3] + 1) < 1e-6

# Switch off each attraction separately to test the cause.
no_disp = (SIO[0], SIO[1], SIO[2], 0.0)
no_coul = (0.0, SIO[1], SIO[2], SIO[3])
r_no_disp = brentq(slope, 0.005, 0.1, args=(no_disp,))
r_no_coul = brentq(slope, 0.9, 1.3, args=(no_coul,))
assert r_no_disp < 0.1 and phi(r_no_disp, no_disp) > 1000
assert 0.9 < r_no_coul < r_top


# Critical wall: maximization against bisection on monotonicity.
def critical_wall(params, barrier):
    answer = minimize_scalar(lambda r: -r**25 * slope(r, params) / 24,
                             bounds=(0.7, barrier), method="bounded",
                             options={"xatol": 1e-10})
    return -answer.fun, answer.x


def wall_by_bisection(params, outer):
    r = np.linspace(0.6, outer, 20001)
    low, high = 0.0, 1e5
    for _ in range(60):
        middle = (low + high) / 2
        if np.all(np.diff(phi(r, params, middle)) < 0):
            high = middle
        else:
            low = middle
    return high


dc_sio, r_crit_sio = critical_wall(SIO, r_top)
dc_oo, r_crit_oo = critical_wall(OO, r_top_oo)
assert abs(wall_by_bisection(SIO, r_well - 0.001) / dc_sio - 1) < 2e-3
assert abs(wall_by_bisection(OO, 5.0) / dc_oo - 1) < 2e-3
WALL_SIO, WALL_OO = 2 * dc_sio, 2 * dc_oo
r_well_new = brentq(slope, 1.25, 1.6, args=(SIO, WALL_SIO))

# Classical pair weight between an inner cutoff and 2 A.
T_HOT = 6000.0
fine = np.linspace(0.6, 2.0, 140001)


def log_weight(inner, wall):
    r = fine[fine >= inner - 1e-9]
    return (logsumexp(2 * np.log(r) - phi(r, SIO, wall) / (KB * T_HOT))
            + np.log(fine[1] - fine[0]))


cuts = (1.0, 0.8, 0.6)
weights_old = [log_weight(x, 0.0) for x in cuts]
weights_new = [log_weight(x, WALL_SIO) for x in cuts]
assert weights_old[1] > weights_old[0] + 10
assert weights_old[2] > weights_old[1] + 100
assert abs(weights_new[2] - weights_new[1]) < 1e-9


# Periodic energy and forces: Ewald sum plus shifted short-range terms.
def make_model(L, charge, wall_sio=0.0, wall_oo=0.0, short=True):
    charge = np.asarray(charge, float)
    count = len(charge)
    i, j = np.triu_indices(count, 1)
    qq = KE * charge[i] * charge[j]
    A, C, D = np.zeros(len(i)), np.zeros(len(i)), np.zeros(len(i))
    b = np.ones(len(i))
    sio_pair = charge[i] * charge[j] < 0
    oo_pair = (charge[i] < 0) & (charge[j] < 0)
    if short:
        for mask, p, wall in ((sio_pair, SIO, wall_sio),
                              (oo_pair, OO, wall_oo)):
            A[mask], b[mask], C[mask], D[mask] = p[1], p[2], p[3], wall
    cutoff = L / 2
    shift = A * np.exp(-b * cutoff) - C / cutoff**6 + D / cutoff**24
    alpha = 6.2 / L
    n = np.array([(x, y, z) for x in range(-6, 7) for y in range(-6, 7)
                  for z in range(-6, 7)
                  if (x, y, z) > (0, 0, 0) and x*x + y*y + z*z <= 36])
    kvec = 2 * np.pi * n / L
    k2 = np.sum(kvec**2, axis=1)
    weight = KE / L**3 * 4 * np.pi / k2 * np.exp(-k2 / (4 * alpha**2))
    self_energy = -KE * alpha / np.sqrt(np.pi) * np.sum(charge**2)
    incidence = np.zeros((count, len(i)))
    incidence[i, np.arange(len(i))] = 1
    incidence[j, np.arange(len(i))] = -1

    def evaluate(pos):
        dr = pos[i] - pos[j]
        dr -= L * np.round(dr / L)
        r = np.sqrt(np.sum(dr**2, axis=1))
        inside = r < cutoff
        inv6 = 1 / r**6
        screened = qq * erfc(alpha * r) / r
        repulsion = A * np.exp(-b * r)
        wall = D * inv6**4
        energy = np.sum(screened) + self_energy + np.sum(
            inside * (repulsion - C * inv6 + wall - shift))
        radial = screened / r + qq * 2 * alpha / np.sqrt(np.pi) * np.exp(
            -(alpha * r)**2) / r
        radial += inside * (b * repulsion + (24 * wall - 6 * C * inv6) / r)
        force = incidence @ ((radial / r)[:, None] * dr)
        phase = pos @ kvec.T
        cosine, sine = np.cos(phase), np.sin(phase)
        sc, ss = charge @ cosine, charge @ sine
        energy += np.sum(weight * (sc**2 + ss**2))
        force += 2 * charge[:, None] * (
            (sine * (weight * sc) - cosine * (weight * ss)) @ kvec)
        return energy, force, r
    return evaluate, sio_pair, oo_pair


# Rock-salt Madelung constant: Ewald against a fast hyperbolic series.
salt = np.array([(x, y, z) for x in (0, 1) for y in (0, 1) for z in (0, 1)],
                float)
salt_q = (-1.0)**np.sum(salt, axis=1)
salt_model, _, _ = make_model(2.0, salt_q, short=False)
madelung = -salt_model(salt)[0] / (4 * KE)
series = 12 * np.pi * sum(
    1 / np.cosh(np.pi / 2 * np.hypot(m, n))**2
    for m in range(1, 20, 2) for n in range(1, 20, 2))
assert abs(madelung - series) < 5e-4

# Ideal cristobalite cell.
L = 7.16
fcc = np.array([(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)])
bonds = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]) / 4
oxygen = np.array([s + v / 2 for s in fcc for v in bonds])
fraction = np.vstack((fcc, fcc + 0.25, oxygen))
charges = np.array([Q_SI] * 8 + [Q_O] * 16)
mass = np.array([28.085] * 8 + [15.999] * 16)
crystal = fraction * L
old, sio_pair, oo_pair = make_model(L, charges)
new, _, _ = make_model(L, charges, WALL_SIO, WALL_OO)
density = np.sum(mass) * const.atomic_mass * 1e3 / (L * 1e-8)**3
bond = np.sqrt(3) * L / 8
assert abs(np.min(old(crystal)[2][sio_pair]) - bond) < 1e-10

# Forces against finite differences on a disordered configuration.
rng = np.random.default_rng(4)
trial = crystal + rng.normal(0, 0.04, crystal.shape)
for model in (old, new):
    force = model(trial)[1]
    for atom, axis in ((0, 0), (10, 1), (20, 2)):
        step = np.zeros_like(trial)
        step[atom, axis] = 1e-4
        numeric = -(model(trial + step)[0] - model(trial - step)[0]) / 2e-4
        assert abs(numeric - force[atom, axis]) < 2e-3

# Move one oxygen towards one silicon while all other atoms stay fixed.
direction = np.ones(3) / np.sqrt(3)


def path_energy(distance, model):
    pos = crystal.copy()
    pos[8] = pos[0] + distance * direction
    return model(pos)[0] - model(crystal)[0]


distances = np.linspace(0.85, bond, 141)
path_old = np.array([path_energy(d, old) for d in distances])
path_new = np.array([path_energy(d, new) for d in distances])
peak = distances[np.argmax(path_old)]
best = minimize_scalar(lambda d: -path_energy(d, old),
                       bounds=(peak - 0.01, peak + 0.01), method="bounded",
                       options={"xatol": 1e-7})
d_top, frozen_barrier = best.x, -best.fun
assert 0.9 < d_top < r_top and frozen_barrier > pair_barrier
assert path_old[0] < 0 and np.all(np.diff(path_new) < 0)
rest_slope = (path_energy(d_top + 1e-4, old) - path_energy(d_top - 1e-4, old)
              - phi(d_top + 1e-4, SIO) + phi(d_top - 1e-4, SIO)) / 2e-4
assert rest_slope < 0
assert abs(slope(d_top, SIO) + rest_slope) < 0.01

# Effect of the wall at ordinary density, including its pressure.
shift_unit = (new(crystal)[0] - old(crystal)[0]) / 8


def wall_energy(length):
    first, _, _ = make_model(length, charges)
    second, _, _ = make_model(length, charges, WALL_SIO, WALL_OO)
    pos = fraction * length
    return second(pos)[0] - first(pos)[0]


low, high = L * 0.9995, L * 1.0005
pressure = -(wall_energy(high) - wall_energy(low)) / (high**3 - low**3)
r_pairs = old(crystal)[2]
virial = 24 / (3 * L**3) * (
    np.sum(WALL_SIO / r_pairs[sio_pair]**24)
    + np.sum(WALL_OO / r_pairs[oo_pair]**24))
assert abs(pressure / virial - 1) < 2e-3
pressure_gpa = pressure * const.e * 1e30 / 1e9
assert shift_unit < 0.02

# Matched constant-energy trajectories, started from the same hot state.
DT, STEPS, T_START = 0.2, 3000, 30000.0
CORE_SIO, CORE_OO = 0.9, 1.1


def run(model, seed):
    random = np.random.default_rng(seed)
    vel = random.normal(size=crystal.shape) / np.sqrt(mass[:, None])
    vel -= np.sum(mass[:, None] * vel, axis=0) / np.sum(mass)
    kinetic = np.sum(mass[:, None] * vel**2) / (2 * ACC)
    freedom = 3 * (len(mass) - 1)
    vel *= np.sqrt(freedom * KB * T_START / 2 / kinetic)
    pos = crystal.copy()
    energy, force, _ = model(pos)
    start_kinetic = freedom * KB * T_START / 2
    total = energy + start_kinetic
    drift, closest, closest_oo, temperatures = 0.0, 9.0, 9.0, []
    for step in range(1, STEPS + 1):
        vel += 0.5 * DT * ACC * force / mass[:, None]
        pos += DT * vel
        energy, force, r = model(pos)
        vel += 0.5 * DT * ACC * force / mass[:, None]
        near, near_oo = np.min(r[sio_pair]), np.min(r[oo_pair])
        closest, closest_oo = min(closest, near), min(closest_oo, near_oo)
        kinetic = np.sum(mass[:, None] * vel**2) / (2 * ACC)
        if near > 1.05 and near_oo > 1.3:
            drift = max(drift, abs(energy + kinetic - total))
        if near < CORE_SIO or near_oo < CORE_OO:
            kind = "Si-O" if near < CORE_SIO else "O-O"
            return step * DT, kind, closest, closest_oo, drift, 0.0
        if step > STEPS // 2:
            temperatures.append(2 * kinetic / (freedom * KB))
    return (None, "none", closest, closest_oo, drift,
            np.mean(temperatures))


start_kinetic = 3 * (len(mass) - 1) * KB * T_START / 2
runs = [(run(old, seed), run(new, seed)) for seed in (1, 2, 3)]
for original, repaired in runs:
    assert original[0] is not None, "original model did not collapse"
    assert repaired[0] is None, "repaired model collapsed"
    assert original[4] < 0.02 * start_kinetic
    assert repaired[4] < 0.02 * start_kinetic

for name, p in (("Si-O", SIO), ("O-O", OO)):
    print(f"{name} parameters: K={p[0]:.4f} eV A, A={p[1]:.4f} eV, "
          f"b={p[2]:.5f} 1/A, C={p[3]:.4f} eV A^6")
show("Si-O barrier radius", r_top, "A")
show("Si-O barrier energy", phi(r_top, SIO), "eV")
show("Si-O well radius", r_well, "A")
show("Si-O well energy", phi(r_well, SIO), "eV")
show("Si-O barrier above well", pair_barrier, "eV")
show("Si-O core as deep as well at radius", r_equal, "A")
show("O-O barrier radius", r_top_oo, "A")
show("O-O barrier energy", phi(r_top_oo, OO), "eV")
show("At Si-O top, Coulomb pull", -SIO[0] / r_top**2, "eV/A", ".3f")
show("At Si-O top, dispersion pull", 6 * SIO[3] / r_top**7, "eV/A", ".3f")
show("At Si-O top, exponential push",
     SIO[1] * SIO[2] * np.exp(-SIO[2] * r_top), "eV/A", ".3f")
show("No dispersion, Si-O top radius", r_no_disp, "A", ".5f")
show("No dispersion, Si-O top energy", phi(r_no_disp, no_disp), "eV", ".1f")
show("No Coulomb, Si-O top radius", r_no_coul, "A")
show("Temperature for pair weights", T_HOT, "K", ".0f")
for cut, a, c in zip(cuts, weights_old, weights_new):
    print(f"Inner cutoff {cut:.1f} A, ln(weight/A^3): "
          f"original {a:.3f}, repaired {c:.3f}")
show("Critical Si-O wall", dc_sio, "eV A^24")
show("Critical Si-O contact radius", r_crit_sio, "A")
show("Critical O-O wall", dc_oo, "eV A^24", ".2f")
show("Critical O-O contact radius", r_crit_oo, "A")
show("Used Si-O wall", WALL_SIO, "eV A^24")
show("Used O-O wall", WALL_OO, "eV A^24", ".2f")
show("Repaired Si-O pair well radius", r_well_new, "A")
show("Cell edge", L, "A", ".2f")
show("Cell density", density, "g/cm^3", ".3f")
show("Crystal Si-O bond", bond, "A")
show("Rock-salt Madelung, Ewald", madelung, "", ".6f")
show("Rock-salt Madelung, series", series, "", ".6f")
show("Frozen-network top distance", d_top, "A")
show("Frozen-network barrier", frozen_barrier, "eV")
show("Slope of rest energy at top", rest_slope, "eV/A", ".3f")
show("Repaired path energy at old top", path_energy(d_top, new), "eV")
show("Repaired path energy at 0.85 A", path_new[0], "eV", ".2f")
show("Wall energy per SiO2 in crystal", shift_unit * 1000, "meV", ".3f")
show("Wall pressure in crystal", pressure_gpa, "GPa")
show("Initial kinetic temperature", T_START, "K", ".0f")
show("Initial kinetic energy", start_kinetic, "eV", ".2f")
show("Time step", DT, "fs", ".1f")
show("Maximum run time", DT * STEPS, "fs", ".0f")
print(f"Collapse limits: Si-O {CORE_SIO:.1f} A, O-O {CORE_OO:.1f} A")
for number, (a, c) in enumerate(runs, 1):
    print(f"Run {number} original: collapse {a[0]:.1f} fs, pair {a[1]}, "
          f"energy error {a[4]:.3f} eV")
    print(f"Run {number} repaired: no collapse, min Si-O {c[2]:.3f} A, "
          f"min O-O {c[3]:.3f} A")
    print(f"Run {number} repaired: late mean T {c[5]:.0f} K, "
          f"energy error {c[4]:.3f} eV")
print("all tests passed")
```

Output:

```
Si-O parameters: K=-41.4710 eV A, A=18003.7572 eV, b=4.87318 1/A, C=133.5381 eV A^6
O-O parameters: K=20.7355 eV A, A=1388.7730 eV, b=2.76000 1/A, C=175.0000 eV A^6
Si-O barrier radius: 1.1936 A
Si-O barrier energy: -27.3158 eV
Si-O well radius: 1.3708 A
Si-O well energy: -27.7741 eV
Si-O barrier above well: 0.4583 eV
Si-O core as deep as well at radius: 1.1289 A
O-O barrier radius: 1.4387 A
O-O barrier energy: 20.8682 eV
At Si-O top, Coulomb pull: 29.108 eV/A
At Si-O top, dispersion pull: 232.116 eV/A
At Si-O top, exponential push: 261.224 eV/A
No dispersion, Si-O top radius: 0.02299 A
No dispersion, Si-O top energy: 14291.7 eV
No Coulomb, Si-O top radius: 1.0983 A
Temperature for pair weights: 6000 K
Inner cutoff 1.0 A, ln(weight/A^3): original 66.387, repaired 52.921
Inner cutoff 0.8 A, ln(weight/A^3): original 370.896, repaired 52.921
Inner cutoff 0.6 A, ln(weight/A^3): original 3787.159, repaired 52.921
Critical Si-O wall: 15.2965 eV A^24
Critical Si-O contact radius: 1.1152 A
Critical O-O wall: 1912.12 eV A^24
Critical O-O contact radius: 1.3657 A
Used Si-O wall: 30.5931 eV A^24
Used O-O wall: 3824.24 eV A^24
Repaired Si-O pair well radius: 1.3754 A
Cell edge: 7.16 A
Cell density: 2.174 g/cm^3
Crystal Si-O bond: 1.5502 A
Rock-salt Madelung, Ewald: 1.747544
Rock-salt Madelung, series: 1.747565
Frozen-network top distance: 1.1170 A
Frozen-network barrier: 6.4022 eV
Slope of rest energy at top: -23.094 eV/A
Repaired path energy at old top: 8.5510 eV
Repaired path energy at 0.85 A: 1436.39 eV
Wall energy per SiO2 in crystal: 3.304 meV
Wall pressure in crystal: 0.0923 GPa
Initial kinetic temperature: 30000 K
Initial kinetic energy: 89.19 eV
Time step: 0.2 fs
Maximum run time: 600 fs
Collapse limits: Si-O 0.9 A, O-O 1.1 A
Run 1 original: collapse 5.2 fs, pair Si-O, energy error 0.056 eV
Run 1 repaired: no collapse, min Si-O 1.084 A, min O-O 1.472 A
Run 1 repaired: late mean T 11601 K, energy error 0.035 eV
Run 2 original: collapse 158.6 fs, pair Si-O, energy error 0.037 eV
Run 2 repaired: no collapse, min Si-O 1.100 A, min O-O 1.558 A
Run 2 repaired: late mean T 12759 K, energy error 0.011 eV
Run 3 original: collapse 10.8 fs, pair Si-O, energy error 0.028 eV
Run 3 repaired: no collapse, min Si-O 1.125 A, min O-O 1.581 A
Run 3 repaired: late mean T 11894 K, energy error 0.023 eV
all tests passed
```
